# Biexponential relaxation of a spin 3/2

For a spin 3/2 relaxed by an isotropically fluctuating quadrupole coupling, this page derives

$$\frac{M_z(t)-M_0}{M_z(0)-M_0}=\tfrac15e^{-2Cj_1t}+\tfrac45e^{-2Cj_2t},$$

$$\frac{M_{xy}(t)}{M_{xy}(0)}=\tfrac35e^{-C(j_0+j_1)t}+\tfrac25e^{-C(j_1+j_2)t},$$

$$C=\frac{\pi^2}{5}\chi^2\left(1+\frac{\eta^2}{3}\right),\qquad j_n=\frac{\tau_c}{1+(n\omega_0\tau_c)^2}.$$

Here $\chi=e^2qQ/h$ is the quadrupole coupling constant in Hz, $\eta$ the asymmetry parameter, $\omega_0$ the angular Larmor frequency and $\tau_c$ the correlation time. $M_{xy}$ is taken in the frame rotating at $\omega_0$.

## Premises

1. The Hamiltonian is $H/\hbar=\omega_0I_z+H_Q(t)$, with $H_Q$ in angular frequency units. The quadrupole coupling is the only source of relaxation.
2. The field gradient has fixed principal values. Its orientation fluctuates isotropically and stationarily, with correlation function $e^{-|\tau|/\tau_c}$.
3. The density matrix changes little during $\tau_c$ in the interaction frame.
4. The spins relax towards thermal equilibrium at high temperature, where the deviation of $\rho_{eq}$ from a multiple of the unit matrix is proportional to $I_z$.
5. The starting state is made by a non-selective pulse, short enough that relaxation during it is left out.
6. Frequency shifts of second order in $H_Q$ are left out.

## 1. The coupling in the laboratory frame

In the principal axes $X,Y,Z$ of the gradient, the quadrupole Hamiltonian has the prefactor $2\pi\chi/[4I(2I-1)]$, which is $\pi\chi/6$ for $I=3/2$:

$$H_Q=\frac{\pi\chi}{6}\left[3I_Z^2-\mathbf I^2+\eta(I_X^2-I_Y^2)\right].$$

In laboratory axes, with the field along $z$, define

$$T_0=\frac{3I_z^2-\mathbf I^2}{\sqrt6},\quad T_{\pm1}=\mp\tfrac12(I_zI_\pm+I_\pm I_z),\quad T_{\pm2}=\tfrac12I_\pm^2 .$$

They obey $[I_z,T_q]=qT_q$ and $T_q^\dagger=(-1)^qT_{-q}$. These five operators span the symmetric traceless products of two spin components, so

$$H_Q(t)=\sum_{q=-2}^{2}V_q^*(t)\,T_q .$$

The strength of the fluctuations follows from $V_0$. Write the bracket in $H_Q$ as $\sum_{ab}G_{ab}I_aI_b$. The principal values of $G$ are $-1+\eta$, $-1-\eta$ and $2$, with sum zero. The part of this form that is invariant under rotation about $z$ is

$$G_{zz}\left[I_z^2-\tfrac12(I_x^2+I_y^2)\right]=\tfrac12G_{zz}(3I_z^2-\mathbf I^2)=\frac{\sqrt6}{2}G_{zz}T_0 .$$

If $\theta,\varphi$ are the polar angles of the field in the principal axes, then $G_{zz}=3\cos^2\theta-1+\eta\sin^2\theta\cos2\varphi$, and

$$V_0=\frac{\pi\chi}{2\sqrt6}\left(3\cos^2\theta-1+\eta\sin^2\theta\cos2\varphi\right).$$

Over the sphere, $\langle(3\cos^2\theta-1)^2\rangle=4/5$ and $\langle\sin^4\theta\cos^22\varphi\rangle=4/15$. The cross term vanishes on integration over $\varphi$. Hence

$$\sigma^2\equiv\langle V_0^2\rangle=\frac{\pi^2\chi^2}{24}\left(\frac45+\frac{4\eta^2}{15}\right)=\frac{\pi^2\chi^2}{30}\left(1+\frac{\eta^2}{3}\right)=\frac C6 .$$

The five $V_q$ form an irreducible set under rotations. By Schur's lemma, an isotropic process gives them equal variances and no cross-correlation:

$$\langle V_q^*(t)V_{q'}(t-\tau)\rangle=\delta_{qq'}\,\sigma^2e^{-\tau/\tau_c},\qquad\tau\ge0 .$$

The mean of each $V_q$ is zero for the same reason, so no static splitting remains.

## 2. The relaxation operator

In the interaction frame of $\omega_0I_z$, each $T_q$ acquires the factor $e^{iq\omega_0t}$, and

$$\dot{\tilde\rho}=-i[\tilde H_Q(t),\tilde\rho] .$$

Integrate this once, insert the result into the right-hand side, and average over the motion. The first-order term vanishes because $\langle H_Q\rangle=0$. By premise 3, $\tilde\rho(t-\tau)$ may be replaced by $\tilde\rho(t)$ and averaged separately from $H_Q$, and the integral over $\tau$ may be extended to infinity. By premise 4, the operator that decays is the deviation $\Delta=\tilde\rho-\rho_{eq}$:

$$\dot\Delta=-\int_0^\infty\!d\tau\,\left\langle[\tilde H_Q(t),[\tilde H_Q(t-\tau),\Delta]]\right\rangle .$$

$H_Q$ is Hermitian, so the second factor can be written with $V_{q'}T_{q'}^\dagger e^{-iq'\omega_0(t-\tau)}$. The average retains $q=q'$, and the phases combine to $e^{iq\omega_0\tau}$. The real part of the time integral is

$$\int_0^\infty e^{-\tau/\tau_c}\cos(q\omega_0\tau)\,d\tau=\frac{\tau_c}{1+(q\omega_0\tau_c)^2}=j_{|q|} .$$

The imaginary part is odd in $q$. By the Jacobi identity, the terms $q$ and $-q$ then combine into a commutator of $[T_q,T_q^\dagger]$ with $\Delta$. This is a frequency shift, left out by premise 6. What remains is

$$\dot\Delta=-\Gamma(\Delta),\qquad\Gamma(X)=\frac C6\sum_qj_{|q|}\,[T_q,[T_q^\dagger,X]] .$$

Expand the double commutator:

$$[T_q,[T_q^\dagger,X]]=T_qT_q^\dagger X+XT_q^\dagger T_q-T_qXT_q^\dagger-T_q^\dagger XT_q .$$

Since $T_q^\dagger=(-1)^qT_{-q}$ and $j_{|q|}$ is even in $q$, relabelling $q\to-q$ gives

$$\Gamma(X)=\frac C6\sum_qj_{|q|}\left(T_qT_q^\dagger X+XT_qT_q^\dagger-2T_qXT_q^\dagger\right).$$

## 3. Matrix elements for spin 3/2

The elements of $I_+$ between neighbouring levels are $\sqrt3,2,\sqrt3$, from the top of the ladder down. The definitions of $T_q$ then give:

| Operator | Non-zero elements |
|---|---|
| $T_0$ | $\sqrt{3/2}$ for $m=\pm3/2$; $-\sqrt{3/2}$ for $m=\pm1/2$ |
| $T_1$ | $\langle3/2\vert T_1\vert1/2\rangle=-\sqrt3$; $\langle-1/2\vert T_1\vert-3/2\rangle=\sqrt3$ |
| $T_2$ | $\langle3/2\vert T_2\vert-1/2\rangle=\langle1/2\vert T_2\vert-3/2\rangle=\sqrt3$ |

The element $\langle1/2|T_1|-1/2\rangle$ vanishes, because the two values of $I_z$ in the symmetrised product cancel.

Each level is therefore joined to one other level by $T_{\pm1}$ and to one by $T_{\pm2}$, with squared element 3 in both cases. With the squared element 3/2 of $T_0$,

$$\sum_qj_{|q|}T_qT_q^\dagger=\left(\tfrac32j_0+3j_1+3j_2\right)\mathbf 1 ,$$

and the relaxation operator becomes

$$\Gamma(X)=C\left(\tfrac12j_0+j_1+j_2\right)X-\frac C3\sum_qj_{|q|}T_qXT_q^\dagger .$$

## 4. Longitudinal relaxation

Let $p_m$ be the diagonal elements of $\Delta$. The $q=0$ part of the sum contributes $-\tfrac12Cj_0p_m$, which cancels the $j_0$ term in front. The other parts bring in the populations of the connected levels:

$$\dot p_{3/2}=-Cj_1(p_{3/2}-p_{1/2})-Cj_2(p_{3/2}-p_{-1/2}),$$

$$\dot p_{1/2}=-Cj_1(p_{1/2}-p_{3/2})-Cj_2(p_{1/2}-p_{-3/2}).$$

The equations for $-m$ follow by reversing the sign of every $m$. With $u=p_{3/2}-p_{-3/2}$ and $v=p_{1/2}-p_{-1/2}$, subtraction gives

$$\dot u=-Cj_1(u-v)-Cj_2(u+v),\qquad\dot v=-Cj_1(v-u)-Cj_2(u+v).$$

The sum and the difference decouple:

$$\frac{d}{dt}(u+v)=-2Cj_2(u+v),\qquad\frac{d}{dt}(u-v)=-2Cj_1(u-v).$$

The magnetisation deviation is proportional to

$$\operatorname{Tr}(I_z\Delta)=\tfrac32u+\tfrac12v=(u+v)+\tfrac12(u-v).$$

A pulse of angle $\beta$ turns the $I_z$ part of $\rho_{eq}$ into a combination of $I_z$ and $I_x$. The diagonal part of $\Delta(0)$ is therefore proportional to $I_z$, so $u:v=3:1$ at the start. In units of $v(0)$ the two terms begin at 4 and 1, which gives the weights 4/5 for $2Cj_2$ and 1/5 for $2Cj_1$. This is the longitudinal result.

## 5. Transverse relaxation

The single-quantum elements of $\Delta$ are

$$x_1=\Delta_{3/2,1/2},\qquad x_2=\Delta_{1/2,-1/2},\qquad x_3=\Delta_{-1/2,-3/2} .$$

Here $x_2$ belongs to the central transition and $x_1,x_3$ to the outer ones. The sum $-\frac C3\sum_qj_{|q|}T_qXT_q^\dagger$ acts on them as follows.

- **$q=0$.** The two levels of an outer transition have $T_0$ elements of opposite sign, with product $-3/2$. This adds $+\tfrac12Cj_0$ to the outer rate. The two central levels have equal elements, with product $+3/2$, and the $j_0$ term cancels.
- **$q=\pm1$.** Transfer between the central and an outer transition contains the vanishing element of $T_{\pm1}$, so it is zero.
- **$q=\pm2$.** The outer transitions are coupled to each other with product 3, which contributes $-Cj_2x_3$ to $\Gamma(X)_{3/2,1/2}$, and likewise with 1 and 3 exchanged.

The equations of motion are

$$\dot x_1=-C(j_0+j_1+j_2)x_1+Cj_2x_3,$$

$$\dot x_2=-C(j_1+j_2)x_2,$$

$$\dot x_3=-C(j_0+j_1+j_2)x_3+Cj_2x_1 .$$

The pulse leaves the single-quantum part proportional to $I_+$, so $x_1:x_2:x_3=\sqrt3:2:\sqrt3$. The equality $x_1=x_3$ persists, and

$$\dot x_1=-C(j_0+j_1)x_1 .$$

The signal $\operatorname{Tr}(I_-\Delta)=\sqrt3x_1+2x_2+\sqrt3x_3$ starts with contributions in the ratio $3:4:3$. The outer pair therefore carries 6/10 and the central transition 4/10, which is the transverse result.

## 6. Fast and slow motion

For $\omega_0\tau_c\to0$, all $j_n$ tend to $\tau_c$. All four rates become $2C\tau_c$, and each decay is a single exponential. This is extreme narrowing.

For slower motion at fixed $\omega_0$, set $x=\omega_0\tau_c$. The outer rate is $C/\omega_0$ times $x+x/(1+x^2)$, whose derivative is positive:

$$\frac{d}{dx}\left(x+\frac{x}{1+x^2}\right)=\frac{x^4+x^2+2}{(1+x^2)^2}>0 .$$

The central rate is $C/\omega_0$ times $f(x)=x/(1+x^2)+x/(1+4x^2)$, with

$$f'(x)=\frac{1-x^2}{(1+x^2)^2}+\frac{1-4x^2}{(1+4x^2)^2} .$$

This is positive for $0<x\le1/2$ and negative for $x\ge1$. **Once $\omega_0\tau_c\ge1$, further slowing narrows the central transition while it broadens the outer ones.** For large $x$ the central rate tends to $5C/(4\omega_0^2\tau_c)$. These statements hold as long as premise 3 does.

A decay $e^{-Rt}$ has the absorption line $R/(R^2+\delta^2)$ at angular offset $\delta$. It falls to half its height at $\delta=\pm R$, so its full width is $R/\pi$ in Hz.

## 7. Other half-integer spins

For any half-integer $I\ge3/2$, the magnetisation decays with **at most $I+1/2$ exponentials**, both along and across the field. The prefactor of $H_Q$ and the matrix elements change with $I$, but the form $\Gamma(X)\propto\sum_qj_{|q|}[T_q,[T_q^\dagger,X]]$ does not.

Define a linear map $S$ on the operators by

$$S(X)_{m,n}=(-1)^{m-n}X_{-n,-m} .$$

It reverses products, $S(AB)=S(B)S(A)$, and changes the sign of $I_z$ and $I_\pm$. Each $T_q$ is a symmetrised product of two spin components, up to a multiple of the unit matrix, so $S(T_q)=T_q$. Reversal of products gives $S([A,B])=-[S(A),S(B)]$. Applied twice,

$$S\left([T_q,[T_q^\dagger,X]]\right)=[T_q,[T_q^\dagger,S(X)]] .$$

An operator with $S(X)=-X$, such as the magnetisation, thus stays in that class. $\Gamma$ also conserves the coherence order, since $T_q$ raises it by $q$ and $T_q^\dagger$ lowers it by $q$. It remains to count the free elements in the class.

- **Diagonal operators:** $p_{-m}=-p_m$ leaves one number for each $m>0$, which is $I+1/2$ numbers.
- **Single-quantum operators:** $X_{m,m-1}=X_{1-m,-m}$ pairs the $2I$ transitions, except the central one, which is its own partner. This leaves $(2I-1)/2+1=I+1/2$ numbers.

Finally, with the scalar product $\operatorname{Tr}(A^\dagger B)$,

$$\operatorname{Tr}(X^\dagger\Gamma(Y))\propto\sum_qj_{|q|}\operatorname{Tr}\left([T_q^\dagger,X]^\dagger[T_q^\dagger,Y]\right).$$

$\Gamma$ is therefore Hermitian and non-negative. It can be diagonalised with real, non-negative rates, and there are at most as many distinct rates as free elements. For $I=3/2$ this number is two.

## 8. Illustration: $^{23}$Na counterions of polyacrylate in water

The nucleus $^{23}$Na has $I=3/2$. Take a model solution in which every sodium ion experiences the same fluctuating gradient, as in premise 2. The Larmor frequency is set to $\omega_0/2\pi=$ 100 MHz. The assumed model parameters are $\chi=$ 100 kHz, $\eta=$ 0.3 and $\tau_c=$ 3 ns.

These inputs give $\omega_0\tau_c=$ 1.88, outside extreme narrowing, and $C=$ 2.03 × 10¹⁰ s$^{-2}$. The spectral densities are $j_0=$ 3.00 ns, $j_1=$ 0.659 ns and $j_2=$ 0.197 ns.

| Component | Weight | Rate (s$^{-1}$) | Time constant (ms) |
|---|---|---|---|
| $M_z$, $2Cj_1$ | 1/5 | 26.8 | 37.3 |
| $M_z$, $2Cj_2$ | 4/5 | 8.02 | 125 |
| $M_{xy}$, outer, $C(j_0+j_1)$ | 3/5 | 74.4 | 13.4 |
| $M_{xy}$, central, $C(j_1+j_2)$ | 2/5 | 17.4 | 57.5 |

The largest rate times $\tau_c$ is 2.23 × 10⁻⁷, so premise 3 is met in the model.

The outer part of the transverse signal starts larger but decays faster. The two parts are equal at

$$t_\times=\frac{\ln(3/2)}{C(j_0-j_2)} ,$$

which is 7.12 ms. After 20 ms, a fraction 0.418 of the initial transverse magnetisation is left.

The spectrum is a central line of width 5.54 Hz on top of an outer line of width 23.7 Hz. If $\tau_c$ is doubled with all else fixed, the central width falls to 3.22 Hz and the outer width rises to 41.4 Hz, as the derivatives in section 6 require.